# Why Born mobility misses the sign of a charged impurity

Take a film doped with donors alone, measure its electron density and its impurity-limited mobility, and deduce the number of charged centres from the first Born approximation. For the GaAs-like film treated below, with $10^{18}$ electrons per cm³, the answer is $1.2\times10^{18}$ centres per cm³. Charge balance then demands $1.0\times10^{17}$ acceptors per cm³. None are present. The Born formula gives donors and acceptors the same cross section, whereas the donors scatter more strongly, and the excess is booked as compensation.

These notes separate the cross section into a part even in the charge and a part odd in it, and weigh each.

## The model and what is held fixed

Electrons move in one isotropic parabolic band of mass $m^*$ and scatter elastically and independently from static centres. Lengths are in $a^*=4\pi\varepsilon_0\varepsilon\hbar^2/(m^*e^2)$ and energies in $\hbar^2/(m^*a^{*2})$, so that $\hbar=m^*=1$. The electron's potential energy is

$$V(r)=-\frac{Z}{r}e^{-\kappa r},$$

with $Z=+1$ for an ionized donor (attractive) and $Z=-1$ for an ionized acceptor (repulsive). For holes the roles are exchanged. Donors and acceptors are compared at the same wave number $k$ and the same $\kappa$, hence at the same electron density $n$.

A collision through angle $\theta$ removes the fraction $1-\cos\theta$ of the forward momentum, so

$$\frac1\tau=k\,(N_D\sigma_++N_A\sigma_-),\qquad \sigma=2\pi\int_0^\pi(1-\cos\theta)|f|^2\sin\theta\,d\theta ,$$

where the speed equals $k$. The momentum transfer is $q=2k\sin(\theta/2)$. Hence $1-\cos\theta=q^2/2k^2$ and $\sin\theta\,d\theta=q\,dq/k^2$, which gives

$$\sigma=\frac{\pi}{k^4}\int_0^{2k}q^3|f|^2dq. \tag{1}$$

Write $f=f_1+f_2+\dots$, with $f_j$ proportional to $Z^j$. Then

$$|f|^2=f_1^2+2f_1\,\mathrm{Re}f_2+O(Z^4),$$

because $f_1$ is real. The first term is even in $Z$ and the second is odd. The next odd terms are of order $Z^5$.

## First contribution: the Born term, even in $Z$

The first amplitude is the Fourier transform of the potential:

$$f_1=-2\int_0^\infty V\,\frac{\sin qr}{qr}\,r^2dr=\frac{2Z}{q}\int_0^\infty e^{-\kappa r}\sin qr\,dr=\frac{2Z}{q^2+\kappa^2}.$$

Its sign records the sign of the charge, but (1) contains its square. With $u=q^2$ and $b=4k^2/\kappa^2$,

$$\int_0^{2k}\!\frac{q^3dq}{(q^2+\kappa^2)^2}=\frac12\int_0^{4k^2}\!\frac{u\,du}{(u+\kappa^2)^2}=\frac12\Big[\ln(1+b)-\frac{b}{1+b}\Big],$$

$$\sigma_B=\frac{2\pi Z^2}{k^4}\Big[\ln(1+b)-\frac{b}{1+b}\Big].\tag{2}$$

At this order $1/\tau=k\sigma_B(N_D+N_A)$. At fixed $n$, the mobility contains the total number of centres and nothing about its division.

## Second contribution: interference, odd in $Z$

The second amplitude describes the potential acting on the wave it has already distorted. With $\hat V(q)=-4\pi Z/(q^2+\kappa^2)$,

$$f_2=-\frac1{2\pi}\int\!\frac{d^3p}{(2\pi)^3}\frac{\hat V(|\mathbf k'-\mathbf p|)\,\hat V(|\mathbf p-\mathbf k|)}{k^2/2-p^2/2+i0}=\frac{2Z^2}{\pi^2}I,$$

$$I=\int\frac{d^3p}{(p^2-k^2-i0)(|\mathbf p-\mathbf k|^2+\kappa^2)(|\mathbf p-\mathbf k'|^2+\kappa^2)} .$$

The prefactor is $-\frac1{2\pi}\cdot(-2)\cdot\frac{16\pi^2}{8\pi^3}=\frac{2}{\pi^2}$. The factor $-2$ comes from reversing and doubling the energy denominator.

Merge the last two factors with $1/(AB)=\int_0^1dx\,[xA+(1-x)B]^{-2}$. Since $|\mathbf k|=|\mathbf k'|=k$, the bracket equals $|\mathbf p-\mathbf P|^2+\Lambda^2$, with

$$\mathbf P=x\mathbf k+(1-x)\mathbf k',\quad P^2=k^2-x(1-x)q^2,\quad \Lambda^2=\kappa^2+x(1-x)q^2 .$$

The $\mathbf p$ integral follows from two Fourier transforms. The function $e^{-\Lambda r}$ transforms to $8\pi\Lambda/(p^2+\Lambda^2)^2$, and $\int d^3p\,e^{-i\mathbf p\cdot\mathbf r}/(p^2-k^2-i0)=2\pi^2e^{ikr}/r$. Therefore

$$\int\!\frac{d^3p}{(p^2-k^2-i0)(|\mathbf p-\mathbf P|^2+\Lambda^2)^2}=\frac{\pi}{4\Lambda}\int\! d^3r\,\frac{e^{i\mathbf P\cdot\mathbf r-(\Lambda-ik)r}}{r}=\frac{\pi^2}{\Lambda[P^2+(\Lambda-ik)^2]}.$$

Because $P^2+\Lambda^2-k^2=\kappa^2$, the bracket is $\kappa^2-2ik\Lambda$, and

$$\mathrm{Re}\,I=\pi^2\kappa^2\int_0^1\frac{dx}{\Lambda(\kappa^4+4k^2\Lambda^2)} .$$

Put $u=x-\tfrac12$, so that $\Lambda^2=B^2-q^2u^2$ with $B^2=\kappa^2+q^2/4$, and let $t=u/\Lambda$. Then $dt=B^2du/\Lambda^3$ and $\Lambda^2=B^2/(1+q^2t^2)$, so $du/\Lambda=dt/(1+q^2t^2)$. At $u=\tfrac12$, $\Lambda=\kappa$ and $t=1/2\kappa$. The factors $1+q^2t^2$ cancel:

$$\mathrm{Re}\,I=2\pi^2\kappa^2\int_0^{1/2\kappa}\frac{dt}{C^2+\kappa^4q^2t^2},\qquad C^2=\kappa^4+4k^2\kappa^2+k^2q^2,$$

$$\mathrm{Re}f_2=\frac{4Z^2}{Cq}\arctan\frac{\kappa q}{2C}>0 .\tag{3}$$

This holds at every angle. For a donor $f_1>0$ and the two amplitudes add; for an acceptor $f_1<0$ and they partly cancel. Inserting $2f_1\mathrm{Re}f_2$ in (1) gives

$$\sigma_{3}=\frac{16\pi Z^3}{k^4}\int_0^{2k}\frac{q^2}{(q^2+\kappa^2)\,C}\arctan\frac{\kappa q}{2C}\,dq .\tag{4}$$

For weak coupling, attraction therefore gives the larger transport cross section.

**Two limits.** Since $\arctan x\le x$ and $C^2\ge k^2q^2$, the integrand is at most $\kappa q/[2k^2(q^2+\kappa^2)]$, so

$$|\sigma_3|\le\frac{4\pi|Z|^3\kappa}{k^6}\ln(1+b).$$

At fixed $k$ this vanishes as $\kappa\to0$, while $\sigma_B$ grows logarithmically. At this order the distinction needs screening. At large $b$ the ratio $|\sigma_3|/\sigma_B$ is bounded by a quantity tending to $2|Z|\kappa/k^2$. In a degenerate gas $\kappa^2\propto k$, so this bound falls as $k^{-3/2}\propto n^{-1/2}$: the Born formula improves at high density.

## Third contribution: everything beyond third order

Let $\delta_l$ be the phase shifts and $A_l=e^{i\delta_l}\sin\delta_l$, so that $f=k^{-1}\sum(2l+1)A_lP_l(\cos\theta)$. The $1$ in $1-\cos\theta$ uses $\int_{-1}^1P_l^2dx=2/(2l+1)$. The $\cos\theta$ uses the recurrence for $xP_l$, which gives

$$\int_{-1}^1xP_lP_{l+1}dx=\frac{2(l+1)}{(2l+1)(2l+3)} .$$

Each neighbouring pair occurs twice in $|f|^2$, so

$$\sigma=\frac{4\pi}{k^2}\sum_l\big[(2l+1)\sin^2\delta_l-2(l+1)\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1})\big].$$

Relabelling $\sum l\sin^2\delta_l=\sum(l+1)\sin^2\delta_{l+1}$ turns the first term into $\sum(l+1)(\sin^2\delta_l+\sin^2\delta_{l+1})$. The identity $\sin^2\alpha+\sin^2\beta-2\sin\alpha\sin\beta\cos(\alpha-\beta)=\sin^2(\alpha-\beta)$ then gives

$$\sigma=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\sin^2(\delta_l-\delta_{l+1}).\tag{5}$$

Reversing all phases would leave $\sigma$ unchanged. The first-order phases do just that. Expanding $\sin(qr)/qr=\sum(2l+1)j_l^2(kr)P_l(\cos\theta)$ in $f_1$ identifies them as

$$\delta_l^B=2kZ\int_0^\infty e^{-\kappa r}\,r\,j_l^2(kr)\,dr .\tag{6}$$

The full phases for $\pm Z$ are not negatives of each other, and that is how (5) sees the sign.

## Weighing the parts in a GaAs film

Take $m^*=0.067\,m_e$ and $\varepsilon=12.9$, rough typical values for GaAs, with $n=10^{18}$, $N_D=1.5\times10^{18}$ and $N_A=0.5\times10^{18}$ cm⁻³. Then $a^*=10.19$ nm and the energy unit is 10.96 meV. In the degenerate limit $k_F=(3\pi^2n)^{1/3}=0.3094$ nm⁻¹, or $3.152/a^*$, and $E_F=54$ meV. Thomas–Fermi screening, $\kappa^2=4k_F/\pi$, gives $\kappa=2.003/a^*$, a length of 5.09 nm.

With $b=9.90$, the bracket in (2) is $2.389-0.908=1.481$. Hence $\sigma_B=(6.283/98.7)(1.481)\,a^{*2}=0.0943\,a^{*2}=9.78$ nm².

Numerov integration of the radial equation gives the full phases, in radians; quadrature of (6) gives the Born ones:

| $l$ | donor | acceptor | Born, $\pm$ |
|---|---|---|---|
| 0 | 0.415 | −0.343 | 0.379 |
| 1 | 0.146 | −0.131 | 0.138 |
| 2 | 0.062 | −0.058 | 0.060 |

Equation (5), with higher waves included, yields $\sigma_+=11.74$ and $\sigma_-=7.71$ nm², a ratio of 1.52. Half their sum and half their difference isolate the contributions:

- The even part is 9.73 nm². The Born term supplies 9.78, so the higher even terms contribute only about −0.6% of it.
- The odd part is 2.02 nm². Numerical integration of (4) gives 2.16, so higher odd terms reduce the third-order result by about 7%.

Here the Born formula is accurate for the average of the two species and wrong for each separately: 17% too low for donors and 27% too high for acceptors.

The mobility is $\mu=e\ell/\hbar k_F$, with mean free path $\ell=1/(N_D\sigma_++N_A\sigma_-)$. In nm⁻¹ the denominator is $0.0015\times11.74+0.0005\times7.71=0.02147$, so $\ell=46.6$ nm and $\mu=2290$ cm²/Vs. The Born value is 2510 cm²/Vs. If all $2\times10^{18}$ centres per cm³ were donors, $\mu$ would be 2090; if all were acceptors, 3180. Both comparisons hold $n$ fixed, so they are thought experiments in which an outside source adjusts the electron density.

## What the odd part does to a compensation analysis

Let $\sigma_e$ and $\sigma_o$ be the even and odd parts for $Z=1$. With all centres ionized and $n=N_D-N_A$,

$$\frac1{k\tau}=(N_D+N_A)\sigma_e+(N_D-N_A)\sigma_o=N_I\sigma_e+n\,\sigma_o ,$$

where $N_I=N_D+N_A$. A Born analysis divides by $\sigma_B$ and reports

$$N_I^{\rm app}=N_I\frac{\sigma_e}{\sigma_B}+n\frac{\sigma_o}{\sigma_B}.$$

The odd term adds the same apparent density, $0.21\,n$, whatever the compensation. In the example $N_I^{\rm app}=2.0\times10^{18}\times2510/2287=2.2\times10^{18}$ cm⁻³, which is 10% too high. The inferred acceptor density, $(N_I^{\rm app}-n)/2$, is $6.0\times10^{17}$ cm⁻³, 19% above the true value. With no acceptors, $N_I=n$ and $N_I^{\rm app}/n=11.74/9.78=1.20$, which is the spurious result at the start.

## Where the ordering weakens or reverses

Keeping $k=k_F$ but making the screening length four times longer reduces the asymmetry $(\sigma_+-\sigma_-)/(\sigma_++\sigma_-)$ from 0.21 to 0.075, consistent with the bound on $\sigma_3$, which makes the third-order part vanish as $\kappa\to0$. With $\kappa^2=4k_F/\pi$, the ratio $\sigma_+/\sigma_-$ is 1.93, 1.52 and 1.31 at $n=3\times10^{17}$, $10^{18}$ and $3\times10^{18}$ cm⁻³.

Outside weak coupling the donor can be the weaker scatterer. At $ka^*=0.1$, a scan of $\kappa a^*$ from 0.34 to 0.66 finds $\sigma_+/\sigma_-=0.045$ near 0.42. Equation (5) allows this: when the $s$ wave dominates, $\sigma$ nearly vanishes if $\delta_0-\delta_1$ is close to a multiple of $\pi$. This is what happens at the minimum found here: modulo $\pi$, the donor phases are $\delta_0=0.048$ and $\delta_1=0.052$, so the $l=0$ term of (5) almost vanishes and the small remainder comes from the $p$ wave. With the GaAs parameters, however, the donor potential at this screening has a bound state about 2 meV deep. In a cold gas the donor would tend to capture an electron and would no longer present this potential. The reversal is thus a property of the model potential, not a prediction for a film.

## Does consistent screening remove the difference?

In a degenerate gas without bound states the displaced electrons must neutralize the centre, which is the Friedel sum rule $(2/\pi)\sum(2l+1)\delta_l=Z$. The Born phases obey it: $f_1(0)=2Z/\kappa^2$ equals $k^{-1}\sum(2l+1)\delta_l^B$, so their sum is $(2/\pi)(2k_F/\kappa^2)Z=Z$.

The full phases give 1.046 for the donor and −0.956 for the acceptor. The second Born term accounts for the size of the mismatch: from (3), $\mathrm{Re}f_2(0)/f_1(0)=Z\kappa/(\kappa^2+4k^2)=0.046\,Z$.

Solving for a separate $\kappa$ that satisfies the rule for each sign gives lengths of 4.97 nm (donor) and 5.20 nm (acceptor). The cross sections become 11.48 and 7.92 nm², and their ratio falls from 1.52 to 1.45. The film mobility rises to 2320 cm²/Vs. Screening adjusted in this way thus removes a small share of the asymmetry, which falls from 0.21 to 0.18. For donors alone $N_I^{\rm app}/n$ becomes $11.48/9.78=1.17$, so the spurious acceptor density of the opening example drops from $1.0\times10^{17}$ to about $0.9\times10^{17}$ cm⁻³.

## Temperature and the real film

At finite temperature $\tau$ is averaged over energy with weight $k^3(-\partial f_0/\partial E)$, where $f_0$ is the Fermi function. The chemical potential is fixed by $n$, and $\kappa^2=4\pi\,\partial n/\partial\mu_c=(4/\pi)\int f_0\,dk$. The low-field Hall factor is $r_H=\langle\tau^2\rangle/\langle\tau\rangle^2$. Impurity scattering alone gives, by quadrature:

| $T$ (K) | Born $\mu$ (cm²/Vs) | full $\mu$ (cm²/Vs) | $r_H$ | acceptor/donor $\mu$ |
|---|---|---|---|---|
| 77 | 2640 | 2420 | 1.05 | 1.49 |
| 300 | 3810 | 3630 | 1.29 | 1.30 |

The last column compares acceptors alone with donors alone at equal $n$ and equal number. With impurities as the only scatterers, the Hall factor at 300 K matters more than the Born error: taking $r_H=1$ would misstate $n$ by more than 20%.

The parameters are those of a heavily doped GaAs layer, but the 300 K mobility is not a prediction for one, because polar-optical phonons are missing. A simple measure of their strength is the rate at which a small excess of electrons at $E_F$ decays: the Pauli-blocked out-scattering rate divided by $1-f_0$, with the chemical potential set to $E_F$ so that $1-f_0=\tfrac12$. It leaves out the electrons scattered back in. For unscreened Fröhlich coupling with a 36 meV phonon and $\varepsilon_\infty=10.9$, it is 0.8% of the zero-temperature impurity rate at 77 K and 50% at 300 K. This comparison at a single energy does not give the mobility, because polar scattering is forward-peaked and inelastic. Solving the linearized Boltzmann equation with impurities and unscreened polar phonons together lowers the film mobility by about 2% at 77 K, and at 300 K from 3630 to about 2330 cm²/Vs, while the acceptor/donor ratio at 300 K falls from 1.30 to 1.22. At room temperature phonons thus supply a substantial part of the resistance and dilute the donor–acceptor contrast. A 77 K measurement is the better place to look for it.

Other omissions also matter for a real film, and some have not been sized. Replacing Thomas–Fermi by Lindhard screening raises $\sigma_B$ by 6%; the full cross sections rise by 7% for donors and 4% for acceptors. Nonparabolicity, estimated as $2(1-m^*/m_e)^2E_F/E_g$ with $E_g=1.5$ eV, raises the mass at $E_F$ by about 6%. Put into the Born formula at fixed $n$, with the screening adjusted to the heavier mass, this alone lowers the mobility by about 8%. The same band mixing, however, reduces the overlap of the Bloch functions of the initial and final states and so weakens large-angle scattering. With the Kane overlap factor $(1-c^2+c^2\cos\theta)^2$, where $c^2\approx0.03$ is the p-like weight at $E_F$, the net decrease is about 4%, against 9% for the step from the Born to the full cross sections in the example. A compensation analysis of a real film should account for both. Diffuse surfaces of a 1 µm film add about $3\ell/8d=2\%$ to the resistivity. The product $k_F\ell=14$ supports treating collisions as separate events, but the mean spacing $N_I^{-1/3}=7.9$ nm is not much larger than the 5.1 nm screening length. Overlapping potentials and correlated donor–acceptor positions are therefore the least controlled assumption, and their effect has not been computed. Central-cell potentials, which differ between chemical species, are also left out; they would add a difference that has nothing to do with the sign of the charge.
